# Biconjugation and the energy at fractional particle number

The mean number of electrons on a defect, a dot or an atom can be fractional, although each measurement of the number gives an integer. The energy belonging to a fractional mean is fixed by the energies at the integers, through a double Legendre–Fenchel transform. This section proves the transform theorem, derives the piecewise linear energy from it, and applies both to an electron shared by two defects in a gate oxide.

## 1. Conventions

Functions are defined on $\mathbb R^d$ and take values in $(-\infty,+\infty]$. The domain of $f$ is the set where $f$ is finite, and its epigraph is the set of points $(x,t)\in\mathbb R^{d+1}$ with $t\ge f(x)$. A function is convex if and only if its epigraph is convex, and lower semicontinuous if and only if its epigraph is closed. The epigraph of a supremum of functions is the intersection of their epigraphs, so a supremum of convex lower semicontinuous functions is again convex and lower semicontinuous.

The conjugate and the biconjugate are
$$
f^*(p)=\sup_x\,[\,p\cdot x-f(x)\,],\qquad f^{**}(x)=\sup_p\,[\,p\cdot x-f^*(p)\,].
$$

Two premises are made about $f$:

- $f$ is finite at one point at least.
- $f$ has an affine minorant: there are $p_0$ and $c_0$ with $f(x)\ge p_0\cdot x-c_0$ for all $x$.

The closed convex envelope $g$ of $f$ is the supremum of all convex lower semicontinuous functions that lie nowhere above $f$. It is itself such a function, hence the greatest one. The affine minorant is one of the competitors, so $g>-\infty$ everywhere, and $g\le f$ makes $g$ finite at one point at least.

## 2. The biconjugate theorem

**Theorem 1.** Under the two premises, $f^{**}=g$.

**Step 1: $f^{**}$ is the supremum of the affine minorants of $f$.** The inequality $p\cdot x-c\le f(x)$ holds for all $x$ if and only if $c\ge p\cdot x-f(x)$ for all $x$, that is, $c\ge f^*(p)$. For a slope $p$ with $f^*(p)<\infty$, the highest affine minorant is therefore $p\cdot x-f^*(p)$. Slopes with $f^*(p)=+\infty$ admit no affine minorant and contribute $-\infty$ to the supremum. The slope $p_0$ has $f^*(p_0)\le c_0$, so the supremum includes at least one affine function.

**Step 2: $f^{**}\le g$.** By step 1, $f^{**}$ is a supremum of affine functions below $f$. It is thus convex, lower semicontinuous and nowhere above $f$, and $g$ is the greatest function of this kind.

**Step 3: $g\le f^{**}$.** Fix a point $x_0$ and a real number $t_0<g(x_0)$. It suffices to find an affine minorant $h$ of $g$ with $h(x_0)>t_0$: since $g\le f$, this $h$ is also an affine minorant of $f$, so $f^{**}(x_0)\ge h(x_0)>t_0$, and $t_0$ may approach $g(x_0)$ (or grow without bound if $g(x_0)=+\infty$).

The epigraph $C$ of $g$ is nonempty, closed and convex, and it does not contain $(x_0,t_0)$. Let $(y,s)$ be the point of $C$ nearest to $(x_0,t_0)$, and set
$$
a=x_0-y,\qquad b=t_0-s .
$$
The vector $(a,b)$ is not zero. For any $(x,t)\in C$ the segment from $(y,s)$ to $(x,t)$ lies in $C$, so the squared distance to $(x_0,t_0)$ cannot decrease as one leaves $(y,s)$ along it. Its derivative at the start is $-2[a\cdot(x-y)+b(t-s)]$, hence
$$
a\cdot(x-y)+b\,(t-s)\le 0\qquad\text{for all }(x,t)\in C. \tag{1}
$$
With $(x,t)$ in $C$, all points $(x,t')$ with $t'>t$ are in $C$ too. A positive $b$ would violate (1) for large $t'$, so $b\le0$.

*Case $b<0$.* Dividing (1) by $|b|$ gives
$$
t\ge h(x),\qquad h(x)=s+\frac{a\cdot(x-y)}{|b|},
$$
for all $(x,t)\in C$, so $h$ is an affine minorant of $g$. At $x_0$ it has the value $h(x_0)=s+|a|^2/|b|\ge s=t_0+|b|>t_0$.

*Case $b=0$.* Then $a\ne0$, and (1) says $a\cdot(x-y)\le0$ on the domain of $g$, while $a\cdot(x_0-y)=|a|^2>0$. The function $h_0(x)=p_0\cdot x-c_0$ is an affine minorant of $g$, because it is a competitor in the definition of $g$. For $\lambda\ge0$ put
$$
h_\lambda(x)=h_0(x)+\lambda\,a\cdot(x-y).
$$
On the domain of $g$ this is at most $h_0\le g$, and elsewhere $g=+\infty$. So $h_\lambda$ is an affine minorant, and $h_\lambda(x_0)=h_0(x_0)+\lambda|a|^2$ exceeds $t_0$ for large enough $\lambda$. This completes the proof. $\square$

**Corollary.** $f$ and $f^{**}$ have the same affine minorants and the same infimum.

An affine minorant of $f$ is one of the functions below $f$ over which the envelope is taken, so it lies below $g=f^{**}$. Conversely, $f^{**}\le f$. Constants are affine functions, so $f$ and $f^{**}$ have the same constant lower bounds, and their infima agree.

## 3. The ensemble energy is a biconjugate

Let $\hat N$ be a number operator with the integer eigenvalues $N=a,a+1,\dots,b$, where $a<b$ are now finite integers, and let the Hamiltonian $\hat H$ commute with $\hat N$. In each sector let $\hat H$ have a ground state $\Psi_N$ with finite energy $E_N$. At zero temperature no entropy term enters, and the ensemble energy at mean number $\nu\in[a,b]$ is
$$
\mathcal E(\nu)=\min_{\Gamma}\operatorname{Tr}(\Gamma\hat H),\qquad \Gamma\ge0,\quad \operatorname{Tr}\Gamma=1,\quad \operatorname{Tr}(\Gamma\hat N)=\nu ,
$$
taken over states of finite energy. Outside $[a,b]$ set $\mathcal E=+\infty$.

Let $P_N$ project on sector $N$, and let $p_N=\operatorname{Tr}(P_N\Gamma)$. Because $\hat H$ commutes with $P_N$, coherences between sectors drop out of the trace:
$$
\operatorname{Tr}(\Gamma\hat H)=\sum_N\operatorname{Tr}(P_N\Gamma P_N\hat H)\ \ge\ \sum_N p_NE_N .
$$
Equality holds for $\Gamma=\sum_Np_N|\Psi_N\rangle\langle\Psi_N|$. The quantum problem is thereby reduced to
$$
\mathcal E(\nu)=\min\Big\{\sum_Np_NE_N:\ p_N\ge0,\ \sum_Np_N=1,\ \sum_NN\,p_N=\nu\Big\}. \tag{2}
$$
The allowed weights form a nonempty compact set and the sum is continuous in them, so the minimum exists.

Define a function $f$ on the real line by $f(N)=E_N$ at the integers $a,\dots,b$ and $f=+\infty$ elsewhere. It satisfies both premises of Theorem 1, the constant $\min_NE_N$ being an affine minorant.

**Proposition 2.** $\mathcal E=f^{**}$.

*Lower bound.* Let $h$ be an affine minorant of $f$. For weights allowed in (2),
$$
\sum_Np_NE_N\ge\sum_Np_Nh(N)=h(\nu),
$$
since an affine function commutes with averaging. Taking the supremum over $h$ gives $\mathcal E(\nu)\ge f^{**}(\nu)$ on $[a,b]$. Outside the interval the inequality is trivial.

*Upper bound.* The function $\mathcal E$ is convex: mixing optimal weights for $\nu_1$ and $\nu_2$ in the ratio $1-\tau:\tau$ gives allowed weights for $(1-\tau)\nu_1+\tau\nu_2$, with the mixed energy. It is lower semicontinuous: if $\nu_k\to\nu$ in $[a,b]$, choose a subsequence along which $\mathcal E(\nu_k)$ tends to its lower limit and the optimal weights converge. The limiting weights are allowed for $\nu$, so $\mathcal E(\nu)$ is at most that lower limit. Points outside the closed interval have infinite energy and cause no violation. Finally $\mathcal E(N)\le E_N$, by putting all weight on $N$. So $\mathcal E$ is a convex lower semicontinuous function below $f$, and Theorem 1 gives $\mathcal E\le f^{**}$. $\square$

## 4. Convex integer energies: straight segments and kinks

The ionisation energy and the electron affinity of the $N$-electron system are
$$
I_N=E_{N-1}-E_N,\qquad A_N=E_N-E_{N+1}=I_{N+1}.
$$
The integer energies are called convex if $2E_N\le E_{N-1}+E_{N+1}$ for $a<N<b$. This is the same as $I_N\ge A_N$, or $A_{N-1}\ge A_N$: the affinities do not increase with $N$.

**Proposition 3.** For convex integer energies, $a\le N<b$ and $0\le w\le1$,
$$
\mathcal E(N+w)=(1-w)E_N+wE_{N+1}=E_N-wA_N. \tag{3}
$$

*Proof.* The weights $p_N=1-w$ and $p_{N+1}=w$ are allowed in (2), so the left side is at most the right side. For the reverse inequality consider the line through the two neighbouring points,
$$
\ell_N(x)=E_N-A_N(x-N).
$$
It is an affine minorant of $f$. For an integer $K>N$,
$$
E_K=E_N-\sum_{j=N}^{K-1}A_j\ \ge\ E_N-(K-N)A_N=\ell_N(K),
$$
because each $A_j$ in the sum is at most $A_N$. For $K<N$,
$$
E_K=E_N+\sum_{j=K}^{N-1}A_j\ \ge\ E_N+(N-K)A_N=\ell_N(K),
$$
because each $A_j$ is now at least $A_N$. Hence $\mathcal E(N+w)=f^{**}(N+w)\ge\ell_N(N+w)$, which is the right side of (3). $\square$

The convexity premise is needed. If $2E_N>E_{N-1}+E_{N+1}$ for some $N$, equal weights on $N-1$ and $N+1$ give $\mathcal E(N)<E_N$, and (3) fails at $w=0$.

The subdifferential of $\mathcal E$ at $\nu\in[a,b]$ is the set of slopes of supporting lines,
$$
\partial\mathcal E(\nu)=\{\mu:\ \mathcal E(x)\ge\mathcal E(\nu)+\mu(x-\nu)\ \text{for all }x\}.
$$
Rearranged, $\mu\in\partial\mathcal E(\nu)$ means that $\nu$ minimises $\mathcal E(x)-\mu x$. So $\mu$ is a chemical potential at which a reservoir leaves the mean number at $\nu$.

**Proposition 4.** For convex integer energies and $a<N<b$,
$$
\partial\mathcal E(N)=[-I_N,\,-A_N], \tag{4}
$$
and the slope of $\mathcal E$ jumps at $N$ by $I_N-A_N$.

*Proof.* By the corollary, a line supports $\mathcal E=f^{**}$ from below if and only if it lies below $f$. With $\mathcal E(N)=E_N$, the condition on $\mu$ is therefore
$$
E_K\ge E_N+\mu(K-N)\qquad\text{for }K=a,\dots,b .
$$
Taking $K=N+1$ gives $\mu\le-A_N$, and $K=N-1$ gives $\mu\ge-I_N$. Conversely, let $-I_N\le\mu\le-A_N$. For $K>N$ the line $\ell_N$ gives $E_K\ge E_N-A_N(K-N)\ge E_N+\mu(K-N)$. For $K<N$ use $\ell_{N-1}$, which passes through $(N,E_N)$ with slope $-A_{N-1}=-I_N$. It gives $E_K\ge E_N-I_N(K-N)\ge E_N+\mu(K-N)$, the last step because $K-N<0$. By (3) the slope is $-I_N$ just below $N$ and $-A_N$ just above, and the difference is $-A_N-(-I_N)=I_N-A_N$. $\square$

At the ends of the range one of the two conditions is missing, so $\partial\mathcal E(a)=(-\infty,-A_a]$ and $\partial\mathcal E(b)=[-I_b,\infty)$.

## 5. An electron shared by two defects

Consider two defects, D and X, at a fixed distance $R$ inside a gate oxide. Let $q$ be the number of electrons moved from D to X, starting from two neutral defects with $N_D$ and $N_X$ electrons. The model rests on these premises:

- Each defect can have charge $-e$, $0$ or $+e$, with $e>0$, and the pair exchanges no electrons with its surroundings. So $q=-1,0,1$.
- Tunnelling between the defects is left out of the Hamiltonian, which then commutes with $q$.
- The oxide is a homogeneous, isotropic, linear dielectric of static relative permittivity $\varepsilon_r$ that fills all space. The defect charges act as point charges, and a neutral defect does not interact with the other one.
- The energies of each isolated defect include the response of the oxide around it. They are convex, and both defects refer to the same zero of electron energy.
- The neutral defects satisfy $I_D<I_X$, $A_D<A_X$ and $A_X<I_D$.

**Infinite separation.** By (4), the neutral defects have the subdifferentials $[-I_D,-A_D]$ and $[-I_X,-A_X]$. By the last premise their intersection is $[-I_D,-A_X]$, of length
$$
\Delta=I_D-A_X>0 .
$$
For any $\mu$ in this intersection, adding the two supporting-line inequalities gives
$$
\mathcal E_D(N_D-w)+\mathcal E_X(N_X+w)\ \ge\ E_D-\mu w+E_X+\mu w=E_D+E_X ,
$$
where $E_D$ and $E_X$ are the neutral energies. No transfer, integer or fractional, lowers the energy of the separated pair. For $0\le w\le1$, equation (3) gives the cost of a transfer as $wI_D-wA_X=w\Delta$.

**Finite separation.** After a transfer of $q$ electrons, D carries $+qe$ and X carries $-qe$. Measured from the neutral pair, the energies are
$$
F_0=0,\qquad F_1(R)=\Delta-\frac{C}{R},\qquad F_{-1}(R)=\Delta'-\frac{C}{R},
$$
$$
C=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r},\qquad \Delta'=I_X-A_D .
$$
Here $\Delta'-\Delta=(I_X-I_D)+(A_X-A_D)>0$, so $F_{-1}>F_1$ at every $R$.

Section 3 applies with $q$ in place of $N$. The ensemble energy $\mathcal F_R(w)$ at mean transfer $w$ is the biconjugate of the three-point function $F_q$. By the corollary its minimum equals the minimum over the integers:
$$
\min_w\mathcal F_R(w)=\min_qF_q(R)=\min\Big\{0,\ \Delta-\frac CR\Big\}.
$$
The two entries are equal at
$$
R_c=\frac{C}{\Delta}=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r\,(I_D-A_X)} . \tag{5}
$$
An ensemble energy is a weighted mean of the $F_q$, so it reaches the minimum if and only if all its weight lies on minimising values of $q$. For $R<R_c$ this forces $w=1$, and for $R>R_c$ it forces $w=0$. At $R=R_c$ every $w$ in $[0,1]$ has the same energy. The charge transferred in the ground state is thus an integer on either side of $R_c$ and switches there by one electron.

The kink shows the same thing. The three energies are convex in $q$ when $F_1+F_{-1}\ge0$, that is, for $R\ge 2C/(\Delta+\Delta')$, a distance smaller than $R_c$ because $\Delta'>\Delta$. In that range (3) and (4) give
$$
\mathcal F_R(w)=w\,F_1(R)\quad(0\le w\le1),\qquad \partial\mathcal F_R(0)=[-F_{-1}(R),\,F_1(R)] .
$$
The neutral pair is a minimum if and only if this interval contains zero. Since $F_{-1}>F_1$, that means $F_1(R)\ge0$, or $R\ge R_c$.

## 6. Numerical illustration

Take a model gate oxide with an assumed relative permittivity $\varepsilon_r=$ 4. The defect energies are likewise assumed parameters, counted from the conduction band edge of the oxide: $I_D=$ 2.4 eV, $A_D=$ 0.5 eV, $I_X=$ 4.5 eV and $A_X=$ 2.2 eV. They satisfy the inequalities required in Section 5.

The subdifferentials of the isolated neutral defects are the intervals from -2.4 to -0.5 eV for D and from -4.5 to -2.2 eV for X. They overlap from -2.4 to -2.2 eV, so $\Delta=$ 0.2 eV. The Coulomb coefficient is $C=$ 0.360 eV nm, and (5) gives the switching distance
$$
R_c=\frac{C}{\Delta}=1.80\ \text{nm}.
$$

The integer energies of the pair are convex for $R$ above $2C/(\Delta+\Delta')=$ 0.171 nm. Both distances in the table lie in that range, so the half-transferred ensemble has energy $F_1/2$.

| $R$ (nm) | $F_1(R)$ (eV) | $\mathcal F_R(1/2)$ (eV) | electrons transferred in the ground state |
|---|---|---|---|
| 1.5 | −0.0400 | −0.0200 | 1 |
| 2.5 | 0.0560 | 0.0280 | 0 |

At the shorter distance the straight segment slopes downwards from $w=0$ to $w=1$, and the ground state is the charged pair. At the longer distance it slopes upwards, and both defects stay neutral. In this model the transferred charge switches between these two integers at $R_c=$ 1.80 nm.